**Coulomb plus point dipole: spectrum, critical moment and collapse**

The program treats an electron bound to a fixed charge \(Z\) with a point dipole \(D\), whose levels are \(E=-Z^2/[2(n-\mu)^2]\) in atomic units. Here \(\mu=j-\lambda\), \(\lambda(\lambda+1)\) is an eigenvalue of \(L^2-2D\cos\theta\), and \(j\) is the value of \(l\) at zero dipole. It asserts that six levels from a coupled-channel diagonalisation in ordinary spherical harmonics agree with this formula; the largest relative difference is \(7.1\times10^{-6}\). The critical dipole, 0.639315 a.u. or 0.338311 e Å, is found by matrix diagonalisation and asserted against direct integration of the angular equation. Further assertions cover the weak-dipole defects, the square-root law near the critical point and the finite ground energy there. With a shrinking hard wall, the lowest level converges for a dipole of 0.25 e Å and falls as the inverse square of the wall radius for 1.00 e Å. The program also asserts the geometric ratio of deep levels and the negative energy of a trial function above the critical dipole. Finally, it asserts that the quadrupole of a displaced charge cancels the order-\(D^2\) dipole shift for the tested states with \(l\ge1\).

## Program and output

```python
"""
Result under test: an electron bound by a point charge Z and a point dipole D,
    H = -Laplacian/2 - Z/r - D cos(theta)/r^2      (atomic units),
has levels E = -Z^2 / (2 (n - mu)^2), mu = j - lam, lam(lam+1) = A, where A is
an eigenvalue of L^2 - 2 D cos(theta). The label j is the value of l at D = 0.
The lowest A reaches -1/4 at the critical dipole; beyond it the energy has
no lower bound. A hard wall of radius 'wall' exposes the collapse.
Energies are printed in eV, lengths in angstrom, dipoles in e angstrom or a.u.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import eval_genlaguerre, lpmv, loggamma

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
Z = 1.0


def couplings(m, size):
    """Closed-form elements of cos(theta) between l and l+1."""
    l = np.arange(m, m + size - 1)
    return np.sqrt(((l + 1.0)**2 - m**2) / ((2*l + 1) * (2*l + 3)))


def angular_values(D, m, size=25):
    l = np.arange(m, m + size)
    return eigh_tridiagonal(l*(l + 1.0), -2*D*couplings(m, size),
                            eigvals_only=True)


def lam_of(D, j, m):
    return -0.5 + np.sqrt(angular_values(D, m)[j - m] + 0.25)


def angular_average(m, size, function):
    """Matrix of function(cos theta) by quadrature over Legendre functions."""
    x, w = np.polynomial.legendre.leggauss(60)
    f = np.array([lpmv(m, l, x) for l in range(m, m + size)])
    f /= np.sqrt((f**2) @ w)[:, None]
    return (f * (w * function(x))) @ f.T


def critical_dipoles(m, size=25):
    """Dipoles at which successive angular eigenvalues reach -1/4."""
    l = np.arange(m, m + size) + 0.5
    off = couplings(m, size) / (l[:-1] * l[1:])
    vals = eigh_tridiagonal(np.zeros(size), off, eigvals_only=True)
    return 1 / (2 * vals[::-1][:2])


def polar_mismatch(A, D):
    """Join the solutions regular at the two poles, for m = 0."""
    ends = []
    for sign in (1, -1):
        start = 1e-4
        c = A + 2*D*sign
        sol = solve_ivp(
            lambda t, y: [y[1], -y[1]/np.tan(t)
                          - (A + 2*D*sign*np.cos(t))*y[0]],
            (start, np.pi/2), [1 - c*start**2/4, -c*start/2],
            rtol=1e-10, atol=1e-12)
        ends.append(sol.y[:, -1])
    (f, df), (g, dg) = ends
    return df*g + f*dg


def wall_level(A, wall, k=0, natural=False):
    """Level k of one radial channel on a logarithmic grid.

    The function u/sqrt(r) vanishes at the wall, or has zero slope there
    if natural is True. Negative pivots count the levels below an energy.
    """
    span = np.log(60 / wall)
    n = int(span / 0.005)
    h = span / n
    r = wall * np.exp(h * np.arange(1, n))
    base = 2 + h*h*(A + 0.25 - 2*Z*r)
    weight = 2*h*h*r*r
    if natural:
        base[0] -= 1
    low, high = 0.01, 10 / wall**2
    for _ in range(60):
        binding = np.sqrt(low * high)
        pivot, count = float("inf"), 0
        for d in (base + binding*weight).tolist():
            pivot = d - 1/pivot
            if pivot < 0:
                count += 1
        if count > k:
            low = binding
        else:
            high = binding
    return -np.sqrt(low * high)


def coupled_levels(D, channels=6, count=6):
    """Full problem in ordinary spherical harmonics, m = 0."""
    x = np.linspace(-20, np.log(100), 4922)
    h = x[1] - x[0]
    r = np.exp(x[1:-1])
    n = len(r)
    second = sparse.diags([-np.ones(n-1), 2*np.ones(n), -np.ones(n-1)],
                          [-1, 0, 1]) / h**2
    l = np.arange(channels)
    ang = np.diag(l*(l + 1.0) + 0.25)
    ang = ang - 2*D*angular_average(0, channels, lambda c: c)
    ang[np.abs(ang) < 1e-13] = 0
    one = sparse.identity(channels)
    ham = (sparse.kron(second - sparse.diags(2*Z*r), one)
           + sparse.kron(sparse.identity(n), sparse.csr_matrix(ang)))
    metric = sparse.kron(sparse.diags(2*r*r), one)
    vals = eigsh(ham.tocsc(), k=count, M=metric.tocsc(), sigma=-1.0,
                 which="LM", v0=np.ones(n*channels),
                 return_eigenvectors=False)
    return np.sort(vals)


def weak_defect(D, l, m):
    if l == 0:
        return 2*D*D/3
    return (-2*D*D*(l*(l + 1) - 3*m*m)
            / (l*(l + 1)*(2*l - 1)*(2*l + 1)*(2*l + 3)))


def radial_element(n, l1, l2, power):
    """Hydrogen matrix element of r**power for Z = 1, by quadrature."""
    def u(r, l):
        return (r**(l + 1) * np.exp(-r/n)
                * eval_genlaguerre(n - l - 1, 2*l + 1, 2*r/n))

    def integral(f):
        return quad(f, 0, 40*n, limit=400, epsabs=1e-11, epsrel=1e-10)[0]
    norm = [integral(lambda r, l=l: u(r, l)**2) for l in (l1, l2)]
    top = integral(lambda r: u(r, l1)*u(r, l2)*r**power)
    return top / np.sqrt(norm[0]*norm[1])


# Subcritical example: angular eigenvalue and six lowest m = 0 levels
p_sub, p_super = 0.25, 1.00
D_sub, D_super = p_sub/BOHR, p_super/BOHR
A_sub = angular_values(D_sub, 0)[0]
A_shoot = brentq(lambda a: polar_mismatch(a, D_sub), -0.3, 0.1)
assert abs(A_sub - A_shoot) < 1e-6
predicted = np.sort([-Z**2/(2*(n - j + lam_of(D_sub, j, 0))**2)
                     for n in (1, 2, 3) for j in range(n)])
direct = coupled_levels(D_sub)
spectrum_error = np.max(np.abs(direct/predicted - 1))
assert spectrum_error < 2e-4

# Weak-dipole quantum defects against diagonalisation
for j, m in ((0, 0), (1, 0), (1, 1), (2, 0), (2, 1), (2, 2)):
    mu_small = j - lam_of(0.01, j, m)
    assert abs(mu_small/weak_defect(0.01, j, m) - 1) < 2e-3

# Critical dipoles: angular differential equation and quadrature matrices
D_c, D_c_second = critical_dipoles(0)
D_c_m1 = critical_dipoles(1)[0]
D_c_shoot = brentq(lambda d: polar_mismatch(-0.25, d), 0.3, 0.9)
assert abs(D_c - D_c_shoot) < 1e-6
for D, m, index in ((D_c, 0, 0), (D_c_second, 0, 1), (D_c_m1, 1, 0)):
    l = np.arange(m, m + 20)
    mat = np.diag(l*(l + 1.0)) - 2*D*angular_average(m, 20, lambda c: c)
    assert abs(np.linalg.eigvalsh(mat)[index] + 0.25) < 1e-8
truncated = [critical_dipoles(0, size)[0] for size in (2, 3, 4)]
assert abs(truncated[0] - np.sqrt(27)/8) < 1e-12

# Square-root approach of lam to -1/2 at the critical dipole
l = np.arange(20)
cos_matrix = angular_average(0, 20, lambda c: c)
vec = np.linalg.eigh(np.diag(l*(l + 1.0)) - 2*D_c*cos_matrix)[1][:, 0]
cos_mean = vec @ cos_matrix @ vec
gap = 1e-4
root_law = np.sqrt(2*cos_mean*gap)
assert abs((lam_of(D_c - gap, 0, 0) + 0.5)/root_law - 1) < 1e-3

# Finite ground energy at the critical dipole
E_critical = wall_level(-0.25, 1e-8, natural=True)
assert abs(E_critical + 2*Z**2) < 1e-3

# A shrinking wall has a finite limit below the critical dipole
walls = (1e-2, 1e-4, 1e-6)
E_sub = -Z**2/(2*(lam_of(D_sub, 0, 0) + 1)**2)
sub_wall = [wall_level(A_sub, w/BOHR) for w in walls]
assert abs(wall_level(A_sub, 1e-10/BOHR)/E_sub - 1) < 1e-4

# Above the critical dipole the levels fall without limit
A_super = angular_values(D_super, 0)[0]
s = np.sqrt(-A_super - 0.25)
super_wall = [wall_level(A_super, w/BOHR) for w in walls]
assert abs(super_wall[2]/super_wall[1]/1e4 - 1) < 0.05
tiny = 1e-8/BOHR
deep = [wall_level(A_super, tiny, k) for k in range(3)]
ratio = np.exp(2*np.pi/s)
assert abs(deep[1]/deep[2]/ratio - 1) < 0.01
phase = loggamma(1 + 1j*s).imag
for k in (1, 2):
    kappa = 2*np.exp((phase - k*np.pi)/s)/tiny
    assert abs(deep[k-1]/(-kappa**2/2) - 1) < 0.01

# Trial half-wave with negative kinetic-plus-dipole energy
q = s/2
end = np.exp(np.pi/q)


def trial(r):
    return np.sqrt(r)*np.sin(q*np.log(r))


def trial_energy_density(t):
    r = np.exp(t)
    step = 1e-5*r
    slope = (trial(r + step) - trial(r - step))/(2*step)
    return 0.5*r*(slope**2 + A_super*trial(r)**2/r**2)


form = quad(trial_energy_density, 0, np.log(end))[0]
inverse_square = quad(lambda t: trial(np.exp(t))**2/np.exp(t),
                      0, np.log(end))[0]
assert form < 0
assert abs(form/(0.5*(q*q - s*s)*inverse_square) - 1) < 1e-6

# A displaced charge: its quadrupole shift cancels the dipole shift
D_small, n_test = 0.01, 4
cancel_error = 0.0
for l0, m in ((1, 0), (1, 1), (2, 0), (2, 1)):
    lam = lam_of(D_small, l0, m)
    dipole = -1/(2*(n_test - l0 + lam)**2) + 1/(2*n_test**2)
    p2 = angular_average(m, l0 - m + 1, lambda c: (3*c*c - 1)/2)[-1, -1]
    quadrupole = -D_small**2*p2*radial_element(n_test, l0, l0, -3)
    cancel_error = max(cancel_error, abs(1 + quadrupole/dipole))
assert cancel_error < 2e-3
assert abs(radial_element(n_test, 1, 2, -2)) < 1e-8
assert abs(radial_element(n_test, 0, 1, -2)) < 1e-8
assert abs(radial_element(n_test, 1, 3, -3)) < 1e-8
assert abs(radial_element(n_test, 0, 2, -3)) < 1e-8

# Results
print(f"core charge Z = {Z:.0f} e")
print(f"critical dipole = {D_c:.6f} a.u. = {D_c*BOHR:.6f} e angstrom")
for size, value in zip((2, 3, 4), truncated):
    print(f"critical dipole, {size} partial waves = {value:.6f} a.u.")
print(f"next critical dipole, m=0: {D_c_second*BOHR:.4f} e angstrom")
print(f"first critical dipole, |m|=1: {D_c_m1*BOHR:.4f} e angstrom")
print(f"mean cos(theta) at critical dipole = {cos_mean:.5f}")
print(f"ground energy at critical dipole = {-2*Z**2*HARTREE:.4f} eV")
print(f"same, radial grid = {E_critical*HARTREE:.4f} eV")
print(f"subcritical dipole = {p_sub:.2f} e angstrom")
print(f"same dipole in the algebra: D = {D_sub:.6f} a.u.")
print("j m: A, lambda, mu, weak-dipole mu (dimensionless)")
for j, m in ((0, 0), (1, 0), (1, 1), (2, 0), (2, 1), (2, 2)):
    A = angular_values(D_sub, m)[j - m]
    lam = lam_of(D_sub, j, m)
    print(f"{j} {m}: {A:.6f}, {lam:.6f}, {j-lam:.6f}, "
          f"{weak_defect(D_sub, j, m):.6f}")
print("n j m: energy with dipole, without dipole (eV)")
for n in (1, 2, 3):
    for j in range(n):
        for m in range(j + 1):
            E = -Z**2/(2*(n - j + lam_of(D_sub, j, m))**2)
            print(f"{n} {j} {m}: {E*HARTREE:.5f}, "
                  f"{-Z**2*HARTREE/(2*n*n):.5f}")
print(f"largest relative error, 6 coupled levels = {spectrum_error:.1e}")
print(f"supercritical dipole = {p_super:.2f} e angstrom")
print(f"same dipole in the algebra: D = {D_super:.6f} a.u.")
print(f"supercritical A = {A_super:.6f}, s = {s:.6f} (dimensionless)")
print("wall (angstrom): lowest j=0 level, sub / supercritical (eV)")
for w, a, b in zip(walls, sub_wall, super_wall):
    print(f"{w:.0e}: {a*HARTREE:.5f} / {b*HARTREE:.5e}")
print(f"deep-level energy ratio, formula = {ratio:.3f}")
print(f"deep-level energy ratio, grid = {deep[1]/deep[2]:.3f}")
print(f"charge shift removing the dipole = {p_sub/Z:.2f} angstrom")
print(f"largest relative cancellation error = {cancel_error:.1e}")
print("checks complete")
```

Output:

```
core charge Z = 1 e
critical dipole = 0.639315 a.u. = 0.338311 e angstrom
critical dipole, 2 partial waves = 0.649519 a.u.
critical dipole, 3 partial waves = 0.639370 a.u.
critical dipole, 4 partial waves = 0.639315 a.u.
next critical dipole, m=0: 3.9937 e angstrom
first critical dipole, |m|=1: 2.0066 e angstrom
mean cos(theta) at critical dipole = 0.36174
ground energy at critical dipole = -54.4228 eV
same, radial grid = -54.4228 eV
subcritical dipole = 0.25 e angstrom
same dipole in the algebra: D = 0.472432 a.u.
j m: A, lambda, mu, weak-dipole mu (dimensionless)
0 0: -0.141531, -0.170653, 0.170653, 0.148794
1 0: 2.081824, 1.027031, -0.027031, -0.029759
1 1: 1.955628, 0.985136, 0.014864, 0.014879
2 0: 6.021434, 2.004283, -0.004283, -0.004251
2 1: 6.010367, 2.002073, -0.002073, -0.002126
2 2: 5.978776, 1.995752, 0.004248, 0.004251
n j m: energy with dipole, without dipole (eV)
1 0 0: -19.78099, -13.60569
2 0 0: -4.06564, -3.40142
2 1 0: -3.31131, -3.40142
2 1 1: -3.45255, -3.40142
3 0 0: -1.69961, -1.51174
3 1 0: -1.48486, -1.51174
3 1 1: -1.52684, -1.51174
3 2 0: -1.50744, -1.51174
3 2 1: -1.50966, -1.51174
3 2 2: -1.51603, -1.51174
largest relative error, 6 coupled levels = 7.1e-06
supercritical dipole = 1.00 e angstrom
same dipole in the algebra: D = 1.889726 a.u.
supercritical A = -1.564966, s = 1.146720 (dimensionless)
wall (angstrom): lowest j=0 level, sub / supercritical (eV)
1e-02: -16.22241 / -5.90610e+02
1e-04: -19.56491 / -3.93377e+06
1e-06: -19.77046 / -3.91489e+10
deep-level energy ratio, formula = 239.671
deep-level energy ratio, grid = 239.644
charge shift removing the dipole = 0.25 angstrom
largest relative cancellation error = 5.1e-05
checks complete
```
